# Film sidewall angle left by a vertically eroding tapered mask: verification in Python

```python
"""Result under test: a mask wall at angle A from the horizontal, eroding
straight down at rate r_m on a film etched straight down at r_f = S*r_m,
leaves a film wall at angle B with tan(B) = S*tan(A).
x = 0 is the initial mask foot; x > 0 lies under the mask.
Lengths are in nm, times in min, rates in nm/min.
Wall factors multiply the vertical speed of a sloping wall.
"""
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.stats import norm

mask_angle = 80.0
selectivity = 3.0
mask_rate = 100.0
film_rate = selectivity * mask_rate
film_thickness = 300.0
mask_thickness = 500.0
overetch_fraction = 0.20

cell = 0.05
x = np.arange(-40.0, 60.0, cell)


def tan_deg(angle):
    return np.tan(np.radians(angle))


def angle_of(slope):
    return np.degrees(np.arctan(slope))


def etch_columns(angle, ratio, duration, mask_factor=1.0, film_drift=0.0):
    """Remove mask, then film, in each column by time stepping.

    film_drift adds a film removal rate proportional to the local slope,
    which is the same as a sideways motion of the film surface.
    """
    steps = int(round(duration / 0.001))
    dt = duration / steps
    mask = np.maximum(x, 0.0) * tan_deg(angle)
    depth = np.zeros_like(x)
    drop_rate = mask_factor * mask_rate
    for _ in range(steps):
        exposed_time = dt - np.minimum(dt, mask / drop_rate)
        mask = np.maximum(mask - drop_rate * dt, 0.0)
        gradient = np.zeros_like(depth)
        if film_drift > 0:
            gradient[1:] = np.diff(depth) / cell
        elif film_drift < 0:
            gradient[:-1] = np.diff(depth) / cell
        depth += exposed_time * (ratio * mask_rate - film_drift * gradient)
    return depth


def fitted_wall_slope(depth):
    deepest = depth.max()
    middle = (depth > 0.3 * deepest) & (depth < 0.7 * deepest)
    assert middle.sum() > 10
    return -np.polyfit(x[middle], depth[middle], 1)[0]


# A flux-diluted normal motion must equal a vertical drop at the flat rate.
for angle in (45.0, 70.0, 80.0):
    a = np.radians(angle)
    wall_x = np.linspace(0.0, 50.0, 11)
    wall_z = wall_x * np.tan(a)
    normal_shift = mask_rate * np.cos(a) * 1.0
    moved_x = wall_x + normal_shift * np.sin(a)
    moved_z = wall_z - normal_shift * np.cos(a)
    slope, offset = np.polyfit(moved_x, moved_z, 1)
    assert abs(-offset / slope - mask_rate / np.tan(a)) < 1e-8

# Film wall slope from columns, including selectivity one and below one.
for angle, ratio in ((80.0, 3.0), (70.0, 0.5), (75.0, 1.0), (85.0, 5.0)):
    simulated = fitted_wall_slope(etch_columns(angle, ratio, 1.0))
    assert abs(simulated / (ratio * tan_deg(angle)) - 1) < 1e-7

film_angle = angle_of(selectivity * tan_deg(mask_angle))
assert abs(film_angle - 86.6) < 0.05

# Worked example: main etch, then overetch on a layer that does not etch.
foot_speed = mask_rate / tan_deg(mask_angle)
main_time = film_thickness / film_rate
total_time = main_time * (1 + overetch_fraction)
main_depth = etch_columns(mask_angle, selectivity, main_time)
simulated_angle = angle_of(fitted_wall_slope(main_depth))
main_shift = foot_speed * main_time
sample_x = 10.0
sample_time = sample_x * tan_deg(mask_angle) / mask_rate
sample_depth = film_rate * (main_time - sample_time)
assert abs(np.interp(sample_x, x, main_depth) - sample_depth) < 1e-6

over_depth = np.minimum(
    etch_columns(mask_angle, selectivity, total_time), film_thickness)
top_edge = foot_speed * total_time
bottom_edge = foot_speed * (total_time - main_time)
cleared = over_depth >= film_thickness - 1e-7
assert abs(x[cleared].max() - bottom_edge) <= 1.01 * cell
assert abs(x[over_depth > 1e-7].max() - top_edge) <= 1.01 * cell
assert abs(fitted_wall_slope(over_depth)
           / (selectivity * tan_deg(mask_angle)) - 1) < 1e-7
mask_left = mask_thickness - mask_rate * total_time
assert mask_left > 0


def corrected_slope(mask_factor, film_factor):
    return selectivity * film_factor / mask_factor * tan_deg(mask_angle)


# Slope-dependent speeds: columns against the moving-wall balance.
# The one percent tolerance covers numerical smearing near wall ends.
for mask_factor, drift_ratio in ((2.0, 0.0), (1.0, -1.0),
                                 (1.0, 0.3), (2.0, -1.0)):
    speed = mask_factor * foot_speed
    drift = drift_ratio * speed
    film_factor = speed / (speed - drift)
    simulated = fitted_wall_slope(etch_columns(
        mask_angle, selectivity, 1.0, mask_factor, drift))
    expected = corrected_slope(mask_factor, film_factor)
    assert abs(simulated / expected - 1) < 0.01

mask_yield_factor = 2.0
film_yield_factor = 0.5
angle_mask_yield = angle_of(corrected_slope(mask_yield_factor, 1.0))
angle_film_yield = angle_of(corrected_slope(1.0, film_yield_factor))
angle_both = angle_of(corrected_slope(mask_yield_factor, film_yield_factor))

# Sideways mask erosion: follow two points of the moving wall.
lateral_rate = 0.05 * mask_rate
lateral_factor = 1 + lateral_rate * tan_deg(mask_angle) / mask_rate
points_x = np.array([0.0, 50.0])
points_z = points_x * tan_deg(mask_angle) - mask_rate
line = np.polyfit(points_x + lateral_rate, points_z, 1)
assert abs(-line[1] / line[0] - lateral_factor * foot_speed) < 1e-8
angle_lateral = angle_of(corrected_slope(lateral_factor, 1.0))

# A facet from the top corner ends the simple law on reaching the foot.
facet_angle = 55.0
facet_factor = 2.0
t_wall, t_facet = tan_deg(mask_angle), tan_deg(facet_angle)


def facet_height_at_foot(time):
    foot = foot_speed * time
    corner = mask_thickness / t_wall
    return (mask_thickness + t_facet * (foot - corner)
            - facet_factor * mask_rate * time)


facet_time = brentq(facet_height_at_foot, 0.0, 10.0)
facet_formula = mask_thickness / (mask_rate * (
    1 + t_wall * (facet_factor - 1) / (t_wall - t_facet)))
assert abs(facet_time - facet_formula) < 1e-9
assert facet_time > total_time

# Ion spread: ions inclined too far away from the wall cannot strike it.
transverse_temperature_eV = 0.1
sheath_voltage = 200.0
spread = np.sqrt(transverse_temperature_eV / (2 * sheath_voltage))
film_slope = selectivity * tan_deg(mask_angle)
cutoff = 1 / (film_slope * spread)
flux_excess = quad(
    lambda s: (film_slope * spread * s - 1) * norm.pdf(s),
    cutoff, cutoff + 12, epsabs=1e-14)[0]
closed_excess = film_slope * spread * norm.pdf(cutoff) - norm.sf(cutoff)
assert abs(flux_excess - closed_excess) < 1e-11
assert flux_excess < 1e-3

print(f"Mask wall angle: {mask_angle:.1f} deg")
print(f"Film-to-mask selectivity: {selectivity:.1f}")
print(f"Mask rate: {mask_rate:.0f} nm/min")
print(f"Film rate: {film_rate:.0f} nm/min")
print(f"Film thickness: {film_thickness:.0f} nm")
print(f"Initial mask thickness: {mask_thickness:.0f} nm")
print(f"Tangent of mask angle: {tan_deg(mask_angle):.4f}")
print(f"Tangent of film angle: {film_slope:.4f}")
print(f"Film wall angle, formula: {film_angle:.2f} deg")
print(f"Film wall angle, column simulation: {simulated_angle:.2f} deg")
print(f"Mask tilt from vertical: {90 - mask_angle:.2f} deg")
print(f"Film tilt from vertical: {90 - film_angle:.2f} deg")
print(f"Mask foot speed: {foot_speed:.2f} nm/min")
print(f"Main etch time: {main_time:.2f} min")
print(f"Mask height lost in main etch: {mask_rate * main_time:.1f} nm")
print(f"Foot shift and wall width after main etch: {main_shift:.2f} nm")
print(f"Sample position under mask: {sample_x:.1f} nm")
print(f"Sample uncovered at: {sample_time:.3f} min")
print(f"Sample depth after main etch: {sample_depth:.1f} nm")
print(f"Overetch: {100 * overetch_fraction:.0f} percent")
print(f"Total etch time: {total_time:.2f} min")
print(f"Top edge shift after overetch: {top_edge:.2f} nm")
print(f"Bottom edge shift after overetch: {bottom_edge:.2f} nm")
print(f"Mask left after overetch: {mask_left:.0f} nm")
print(f"Assumed mask wall yield factor: {mask_yield_factor:.1f}")
print(f"Film angle with that mask factor: {angle_mask_yield:.2f} deg")
print(f"Assumed film wall yield factor: {film_yield_factor:.1f}")
print(f"Film angle with that film factor: {angle_film_yield:.2f} deg")
print(f"Film angle with both factors: {angle_both:.2f} deg")
print(f"Assumed lateral mask rate: {lateral_rate:.1f} nm/min")
print(f"Mask wall factor from lateral rate: {lateral_factor:.4f}")
print(f"Film angle with lateral mask rate: {angle_lateral:.2f} deg")
print(f"Assumed facet angle: {facet_angle:.0f} deg")
print(f"Assumed facet yield factor: {facet_factor:.1f}")
print(f"Facet reaches mask foot at: {facet_time:.2f} min")
print(f"Ion transverse temperature: {transverse_temperature_eV:.1f} eV")
print(f"Sheath voltage: {sheath_voltage:.0f} V")
print(f"Ion angular spread (rms, one axis): {angle_of(spread):.2f} deg")
print(f"Fractional flux excess on film wall: {flux_excess:.1e}")
print("all assertions hold")
```

Printed output:

```
Mask wall angle: 80.0 deg
Film-to-mask selectivity: 3.0
Mask rate: 100 nm/min
Film rate: 300 nm/min
Film thickness: 300 nm
Initial mask thickness: 500 nm
Tangent of mask angle: 5.6713
Tangent of film angle: 17.0138
Film wall angle, formula: 86.64 deg
Film wall angle, column simulation: 86.64 deg
Mask tilt from vertical: 10.00 deg
Film tilt from vertical: 3.36 deg
Mask foot speed: 17.63 nm/min
Main etch time: 1.00 min
Mask height lost in main etch: 100.0 nm
Foot shift and wall width after main etch: 17.63 nm
Sample position under mask: 10.0 nm
Sample uncovered at: 0.567 min
Sample depth after main etch: 129.9 nm
Overetch: 20 percent
Total etch time: 1.20 min
Top edge shift after overetch: 21.16 nm
Bottom edge shift after overetch: 3.53 nm
Mask left after overetch: 380 nm
Assumed mask wall yield factor: 2.0
Film angle with that mask factor: 83.30 deg
Assumed film wall yield factor: 0.5
Film angle with that film factor: 83.30 deg
Film angle with both factors: 76.77 deg
Assumed lateral mask rate: 5.0 nm/min
Mask wall factor from lateral rate: 1.2836
Film angle with lateral mask rate: 85.69 deg
Assumed facet angle: 55 deg
Assumed facet yield factor: 2.0
Facet reaches mask foot at: 2.14 min
Ion transverse temperature: 0.1 eV
Sheath voltage: 200 V
Ion angular spread (rms, one axis): 0.91 deg
Fractional flux excess on film wall: 6.5e-06
all assertions hold
```
